# Effective Specularity of a Thick Metal Film from Soffer Scattering: test program

```python
# Result under test: in a thick metal film whose faces reflect electrons with
# the Soffer specularity p(u) = exp(-a u^2), the current loss equals that of a
# constant specularity
#     p_eff = 2 (a - 1 + exp(-a)) / a^2,   a = (4 pi h / lambda_F)^2.
# Its complement 1 - p_eff is the effective diffuse fraction.
# Symbols: h rms surface height, lambda_F Fermi wavelength, u = |cos(theta)|
# from the surface normal, mfp bulk mean free path, d film thickness,
# kappa = d/mfp, sigma film conductivity, sigma0 bulk conductivity.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def unit_gauss(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (x + 1), 0.5 * w


def p_effective(a):
    return 2 * (a + np.expm1(-a)) / a**2


def soffer(u, a):
    return np.exp(-a * u**2)


# Nodes crowded towards grazing incidence, for the film formula
T_NODE, T_WEIGHT = unit_gauss(240)
U = T_NODE**3
W = 3 * T_NODE**2 * T_WEIGHT


def film_loss(kappa, p):
    """1 - sigma/sigma0 from the angular film formula; p on the nodes U."""
    decay = np.exp(-kappa / U)
    factor = (1 - p) * (1 - decay) / (1 - p * decay)
    return 1.5 / kappa * np.sum(W * (U - U**3) * factor)


def boltzmann_conductivity(kappa, a, steps=3000):
    """sigma/sigma0 by marching u dg/ds = 1 - g across the film."""
    u, w = unit_gauss(60)
    p = soffer(u, a)
    r = kappa / steps / (2 * u)
    driven, free = np.zeros_like(u), np.ones_like(u)
    mean_driven, mean_free = np.zeros_like(u), np.zeros_like(u)
    for _ in range(steps):
        new_driven = ((1 - r) * driven + 2 * r) / (1 + r)
        new_free = (1 - r) * free / (1 + r)
        mean_driven += 0.5 * (driven + new_driven) / steps
        mean_free += 0.5 * (free + new_free) / steps
        driven, free = new_driven, new_free
    # Equal faces: the start value is p times the value on arrival
    start = p * driven / (1 - p * free)
    return 1.5 * np.sum(w * (1 - u**2) * (mean_driven + start * mean_free))


def facet_diffuse_fraction(slope_rms):
    """1 - <vx vx'>/<vx^2> for mirror reflection from random tilted facets."""
    u, wu = unit_gauss(60)
    phi = 2 * np.pi * np.arange(24) / 24
    x, wx = np.polynomial.hermite_e.hermegauss(10)
    wx = wx / wx.sum()
    uu, ff, sx, sy = np.meshgrid(u, phi, slope_rms * x, slope_rms * x,
                                 indexing="ij")
    weight = (wu[:, None, None, None] * wx[None, None, :, None]
              * wx[None, None, None, :])
    vx = np.sqrt(1 - uu**2) * np.cos(ff)
    vy = np.sqrt(1 - uu**2) * np.sin(ff)
    # Incoming velocity (vx, vy, -u), facet normal along (-sx, -sy, 1)
    hit = np.maximum(vx * sx + vy * sy + uu, 0)
    vx_out = vx - 2 * hit * sx / (1 + sx**2 + sy**2)
    flux = weight * hit
    return 1 - np.sum(flux * vx * vx_out) / np.sum(flux * vx**2)


# Example parameters (round model values)
density = 8e28          # m^-3
mfp = 40e-9             # m
thickness = 100e-9      # m
height = 0.1e-9         # m
temperature = 300.0     # K
grain_reflection = 0.3
correlation = 5e-9      # m

k_fermi = (3 * np.pi**2 * density) ** (1 / 3)
lambda_fermi = 2 * np.pi / k_fermi
v_fermi = const.hbar * k_fermi / const.m_e
e_fermi = (const.hbar * k_fermi) ** 2 / (2 * const.m_e)
sigma0 = density * const.e**2 * mfp / (const.m_e * v_fermi)
rho0 = 1 / sigma0


def roughness_parameter(h):
    return (4 * np.pi * h / lambda_fermi) ** 2


a0 = roughness_parameter(height)
p0 = p_effective(a0)
kappa0 = thickness / mfp

# Bulk conductivity from the Fermi-surface integral of vx^2/v
surface = quad(lambda c: np.pi * (1 - c**2), -1, 1)[0] * k_fermi**2
sigma_surface = const.e**2 * mfp * surface / (4 * np.pi**3 * const.hbar)
assert abs(sigma_surface / sigma0 - 1) < 1e-10

# Soffer factor from hard-wall reflection averaged over Gaussian heights
zeta = np.linspace(-9 * height, 9 * height, 4001)
gauss = np.exp(-zeta**2 / (2 * height**2))
gauss /= gauss.sum()
for u_test in (0.1, 0.4, 0.8):
    kz = k_fermi * u_test
    reflection = -np.exp(-1j * kz * zeta) / np.exp(1j * kz * zeta)
    coherent = abs(np.sum(gauss * reflection)) ** 2
    assert abs(coherent - soffer(u_test, a0)) < 1e-9

# Angular film formula against the marched Boltzmann equation
for kappa in (0.5, 2.5, 10.0):
    for a in (0.5, a0):
        direct = boltzmann_conductivity(kappa, a)
        formula = 1 - film_loss(kappa, soffer(U, a))
        assert abs(direct - formula) < 1e-5

# Thick-film loss of the marched solution gives the closed form
for a in (0.5, a0, 30.0):
    diffuse = (1 - boltzmann_conductivity(12.0, a)) * 8 * 12.0 / 3
    assert abs(diffuse - (1 - p_effective(a))) < 1e-4


# Closed form and its limits against direct quadrature
def p_quadrature(a):
    return quad(lambda u: 4 * (u - u**3) * np.exp(-a * u * u), 0, 1,
                epsabs=1e-13, epsrel=1e-12, limit=200)[0]


for a in (0.05, 1.0, a0, 50.0):
    assert abs(p_quadrature(a) - p_effective(a)) < 1e-10
assert abs(p_quadrature(0.01) - (1 - 0.01 / 3 + 0.01**2 / 12)) < 1e-7
assert abs(p_quadrature(200.0) - (2 / 200 - 2 / 200**2)) < 1e-10

# Bound on the thick-film error, and sign of the constant-p error
for kappa in (0.1, 0.5, 2.5, 8.0):
    for a in (0.3, a0, 60.0):
        angular = film_loss(kappa, soffer(U, a))
        thick = 3 * (1 - p_effective(a)) / (8 * kappa)
        assert 1 - np.exp(-kappa) - 1e-9 <= angular / thick <= 1 + 1e-9
        assert angular <= film_loss(kappa, p_effective(a)) + 1e-10

# Gentle facets: explicit reflection against 8 h^2/L^2
wavy_formula = 8 * height**2 / correlation**2
wavy_direct = facet_diffuse_fraction(np.sqrt(2) * height / correlation)
assert abs(wavy_direct / wavy_formula - 1) < 0.02

# Worked example
micro = 1e8  # ohm m to micro-ohm cm
rise = 3 * mfp / (8 * thickness)
rho_thick = rho0 * (1 + rise * (1 - p0))
loss_full = film_loss(kappa0, soffer(U, a0))
rho_full = rho0 / (1 - loss_full)
a_half = brentq(lambda a: p_effective(a) - 0.5, 0.1, 20)
h_half = lambda_fermi * np.sqrt(a_half) / (4 * np.pi)

print(f"electron density             {density:.2e} m^-3")
print(f"bulk mean free path          {mfp*1e9:.1f} nm")
print(f"film thickness               {thickness*1e9:.1f} nm")
print(f"rms height                   {height*1e9:.2f} nm")
print(f"Fermi wavelength             {lambda_fermi*1e9:.4f} nm")
print(f"Fermi energy                 {e_fermi/const.e:.3f} eV")
print(f"bulk resistivity             {rho0*micro:.4f} uohm cm")
print(f"kappa = d/mfp                {kappa0:.3f}")
print(f"roughness parameter a        {a0:.4f}")
print(f"exp(-a), normal incidence    {np.exp(-a0):.3e}")
print(f"effective specularity        {p0:.4f}")
print(f"effective diffuse fraction   {1-p0:.4f}")
print(f"large-a form 2/a - 2/a^2     {2/a0-2/a0**2:.4f}")
print(f"a for p_eff = 1/2            {a_half:.4f}")
print(f"rms height for p_eff = 1/2   {h_half*1e9:.4f} nm")
print(f"thick-film loss of current   {100*rise*(1-p0):.3f} %")
print(f"angular film loss of current {100*loss_full:.3f} %")
print(f"error bound exp(-kappa)      {100*np.exp(-kappa0):.2f} %")
print(f"resistivity, thick-film law  {rho_thick*micro:.4f} uohm cm")
print(f"resistivity, angular film    {rho_full*micro:.4f} uohm cm")
print(f"resistivity if the diffuse fraction is used as p "
      f"{rho0*(1+rise*p0)*micro:.4f} uohm cm")

print("Table: h (nm), a, p_eff, exp(-a)")
for h_nm in (0.02, 0.05, 0.1, 0.2, 0.4):
    a = roughness_parameter(h_nm * 1e-9)
    print(f"  {h_nm:.2f}  {a:9.4f}  {p_effective(a):.4f}  {np.exp(-a):.2e}")

print("Table: d (nm), resistivity (uohm cm): angular, constant p_eff, "
      "thick-film law")
for d_nm in (10, 20, 50, 100, 200):
    kappa = d_nm * 1e-9 / mfp
    angular = rho0 / (1 - film_loss(kappa, soffer(U, a0)))
    constant = rho0 / (1 - film_loss(kappa, p0))
    linear = rho0 * (1 + 3 * (1 - p0) / (8 * kappa))
    print(f"  {d_nm:4d}  {angular*micro:.4f}  {constant*micro:.4f}  "
          f"{linear*micro:.4f}")

# Sizes of neglected effects
alpha = mfp / thickness * grain_reflection / (1 - grain_reflection)
grain_ratio = 1 / (3 * quad(lambda c: c**3 / (c + alpha), 0, 1)[0])
thermal = const.k * temperature / e_fermi
p_shift = p_effective(a0 * (1 + thermal)) - p0
print("Neglected effects:")
print(f"grain reflection coefficient {grain_reflection:.2f}")
print(f"grain parameter alpha        {alpha:.4f}")
print(f"grain-boundary rise of rho   {100*(grain_ratio-1):.2f} %")
print(f"surface rise of rho, angular {100*(rho_full/rho0-1):.2f} %")
print(f"lateral correlation length   {correlation*1e9:.1f} nm")
print(f"wavy diffuse fraction 8h2/L2 {wavy_formula:.5f}")
print(f"same, explicit reflection    {wavy_direct:.5f}")
print(f"wavy-surface rise of rho     {100*rise*wavy_formula:.4f} %")
print(f"temperature                  {temperature:.0f} K")
print(f"kT/E_F                       {thermal:.5f}")
print(f"p_eff shift for E_F + kT     {p_shift:.5f}")
print(f"thickness subbands kF d/pi   {k_fermi*thickness/np.pi:.0f}")
print("no test failed")
```

It prints:

```
electron density             8.00e+28 m^-3
bulk mean free path          40.0 nm
film thickness               100.0 nm
rms height                   0.10 nm
Fermi wavelength             0.4713 nm
Fermi energy                 6.770 eV
bulk resistivity             1.7114 uohm cm
kappa = d/mfp                2.500
roughness parameter a        7.1078
exp(-a), normal incidence    8.187e-04
effective specularity        0.2418
effective diffuse fraction   0.7582
large-a form 2/a - 2/a^2     0.2418
a for p_eff = 1/2            2.5569
rms height for p_eff = 1/2   0.0600 nm
thick-film loss of current   11.373 %
angular film loss of current 11.127 %
error bound exp(-kappa)      8.21 %
resistivity, thick-film law  1.9060 uohm cm
resistivity, angular film    1.9256 uohm cm
resistivity if the diffuse fraction is used as p 1.7734 uohm cm
Table: h (nm), a, p_eff, exp(-a)
  0.02     0.2843  0.9116  7.53e-01
  0.05     1.7769  0.5993  1.69e-01
  0.10     7.1078  0.2418  8.19e-04
  0.20    28.4311  0.0679  4.49e-13
  0.40   113.7245  0.0174  4.07e-50
Table: d (nm), resistivity (uohm cm): angular, constant p_eff, thick-film law
    10  3.1627  3.7951  3.6576
    20  2.6223  2.8236  2.6845
    50  2.1377  2.1618  2.1006
   100  1.9256  1.9276  1.9060
   200  1.8144  1.8145  1.8087
Neglected effects:
grain reflection coefficient 0.30
grain parameter alpha        0.1714
grain-boundary rise of rho   24.69 %
surface rise of rho, angular 12.52 %
lateral correlation length   5.0 nm
wavy diffuse fraction 8h2/L2 0.00320
same, explicit reflection    0.00319
wavy-surface rise of rho     0.0480 %
temperature                  300 K
kT/E_F                       0.00382
p_eff shift for E_F + kT     -0.00077
thickness subbands kF d/pi   424
no test failed
```
